A Voltage Drop During Ferroelectric Switching Does Not Prove Stabilised Negative Capacitance

Suppose that a hafnia capacitor is switched through a resistor, its voltage falls for about a microsecond while charge flows in, and the ratio of the two changes is entered into a transistor design as a negative gate capacitance. The design then rests on a number that changes when the resistor is changed. It may also rest on a state that the film never occupied, or one that it could not have kept. The same voltage drop arises in a capacitor whose capacitance is positive in every state, provided that its polarisation reverses with the right kind of delay.

The belief deserves a fair statement. A voltage step Vs is applied through a resistor R to a ferroelectric capacitor. The current gives the charge Q, and the capacitor voltage V is recorded. Over part of the trace Q rises while V falls, so dQ/dV < 0. The Landau theory of a uniform ferroelectric has an S-shaped curve of charge against voltage, whose middle branch has just such a slope. It is tempting to conclude that the film has been seen on that branch, and that the branch is available as a stable working state. Both conclusions go beyond the data.

**Charge balance**

Let the film start fully polarised against the coming field, at V = 0. Let p be the fraction of its area that has reversed, Pr the remanent polarisation and A the area. Full reversal changes the polarisation by 2Pr, so the switchable charge is Qs = 2 Pr A. Let C0 > 0 be the capacitance at a fixed domain pattern. With Q counted from the start,

Q = C0 V + Qs p.

If the pattern is frozen, dQ/dV = C0, which is positive. No state of this model has a negative static capacitance.

The resistor carries the current I = (Vs − V)/R = Q'. A prime on V, Q, p or u denotes a time derivative. Differentiating Q and rearranging gives

C0 V' = (Vs − V)/R − Qs p'.  (1)

Reversal goes one way here, so p' ≥ 0. Put w = Vs − V. Then w' = −V' = −w/(R C0) + Qs p'/C0 ≥ −w/(R C0), which means that w exp(t/(R C0)) cannot decrease. Since w = Vs at the start, w ≥ Vs exp(−t/(R C0)) > 0. The voltage stays below Vs, and Q rises throughout.

It follows that dQ/dV = Q'/V' is negative whenever V' is negative. By equation (1), this happens when

Qs p' > (Vs − V)/R.

The domains then take up charge faster than the resistor supplies it. The difference comes from the ordinary capacitance C0, which discharges. The measured slope mixes a change of voltage with a change of domain pattern, and is not the capacitance of either pattern.

**Which delay is needed**

Consider nuclei scattered at random with density N per unit area, each the centre of a reversed circle of radius r. A point is still unreversed if no nucleus lies within r of it. For random positions the probability of this is exp(−πNr²). With u = r√(πN),

p = 1 − exp(−u²).

The circles grow at a speed set by the voltage, so u' = 1/τ(V). For τ I take Merz's law,

τ(V) = τ0 exp(Va/V),

where Va is the activation field times the film thickness. Hence

p' = f(u)/τ(V), with f(u) = 2u exp(−u²).

At fixed voltage the switching current first grows, because the circles have longer and longer edges, and later declines, because they merge.

To see whether V can have a maximum, differentiate equation (1):

C0 V'' = −V'/R − Qs p''.

Where V' = 0 this becomes C0 V'' = −Qs p''. A true maximum, with V'' < 0, needs p'' > 0: the switching current must still be growing although the voltage is momentarily constant. For circular growth, V' = 0 removes the change of τ, and u' = 1/τ, so

p'' = (df/du)/τ² = 2(1 − 2u²) exp(−u²)/τ².

A stationary point with u < 1/√2 is therefore a maximum, and one with u > 1/√2 is a minimum. Since u only increases, no maximum can follow a minimum, and the trace has at most one drop.

Now take a different delay. Let each unreversed region switch at a rate that depends steeply on voltage but not on what has already switched:

p' = (1 − p)/τ(V).

Little happens until V is high, so this too looks like delayed switching. Yet at V' = 0,

p'' = −p'/τ.

Equation (1) with V' = 0 gives p' = (Vs − V)/(R Qs) > 0, so p'' < 0 and V'' > 0. The voltage starts with V' = Vs/(R C0) > 0, because the Merz rate vanishes at V = 0. For V' to reach zero for the first time it must come down from positive values, which requires V'' ≤ 0. This contradicts V'' > 0, so V rises monotonically for every R. If the film is a set of regions with weights w_i and different τ_i, then p'' = −Σ w_i p_i'/τ_i at V' = 0, which is again negative, and the conclusion stands.

Field activation alone is thus not the delay that produces the drop. Growth of the switching current at fixed voltage is necessary here, but it is not sufficient: if Qs is very small, equation (1) is nearly that of an ordinary charging capacitor.

**The number**

The example is a 10 nm film of hafnium-zirconium oxide, 50 µm square, so A = 2.5 × 10⁻⁵ cm². Its relative permittivity is 30, Pr = 20 µC/cm², the activation field is 10 MV/cm and τ0 = 1 ns. The step is 3 V and the resistor 5 kΩ. These values give

C0 = 66.4 pF, or 2.66 µF/cm²,
Qs = 2 × 20 µC/cm² × 2.5 × 10⁻⁵ cm² = 1.00 nC,
Va = 10 V.

Integrating equation (1) with circular growth gives a peak of 1.536 V at 0.272 µs, where u = 0.100 and Q = 0.112 nC. A minimum of 1.279 V follows at 1.395 µs, where u = 0.719 and Q = 0.488 nC. The two values of u lie on either side of 1/√2 = 0.707, as required. The voltage has dropped by 0.257 V while the charge has risen by 0.376 nC. The apparent capacitance per area is

0.376 nC/(−0.257 V)/A = −58.5 µF/cm².

A capacitor with +2.66 µF/cm² at every fixed pattern has produced this figure.

The size of the drop can be traced to the kinetics. At either extremum Qs f(u)/τ(V) = (Vs − V)/R. Inserting Merz's law and taking the logarithm gives

Va/V = ln[R Qs f(u)/(τ0 (Vs − V))].

Write this for the minimum (index m) and for the peak (index k), and subtract. The factors R, Qs and τ0 cancel. Since 1/Vm − 1/Vk = (Vk − Vm)/(Vk Vm),

Vk − Vm = (Vk Vm/Va) ln[f_m (Vs − Vk)/(f_k (Vs − Vm))].  (2)

Here f_k = 0.198 and f_m = 0.858. The argument of the logarithm is (0.858/0.198) × (1.464/1.721) = 3.69, and its logarithm is 1.30. The prefactor is 1.536 × 1.279/10 = 0.196 V. The product is 0.256 V, which agrees with the integrated drop within rounding. The drop measures how much less voltage is needed to pass the current once the domain edges have lengthened. No Landau energy enters.

The minimum can also be bounded without following the transient. The largest value of f is F = √2 exp(−1/2) = 0.858, reached at u = 1/√2. At the minimum, therefore, Qs F/τ(Vm) ≥ (Vs − Vm)/R. The left side increases with voltage and the right side decreases, so Vm cannot lie below the voltage at which they are equal. That voltage is 1.2787 V, and the minimum lies close above it because u is there close to 1/√2.

The growth law was tested without using its formula. Ten thousand nuclei were placed at random in a square with periodic edges, and the area within reach of them was counted on a grid. The covered fraction differed from 1 − exp(−u²) by at most 0.0027. When the counted area drove the circuit, the drop was 0.260 V. Two controls kept the circuit, τ0 and the mean activation field unchanged. First-order switching gave no drop above 0.1 mV, with a single activation field or with a 10% spread. Circular growth with 1% of the switchable charge gave none either.

**What the resistor does**

As R tends to zero, C0 charges long before the domains move, and V is nearly Vs during the reversal. Then u ≈ t/τ(Vs), and C0 V' is negligible beside the switching current. The voltage lost in the resistor leaves

V ≈ Vs − R Qs f(u)/τ(Vs).

The depth of the dip tends to R Qs F/τ(Vs), which vanishes with R. For 0.1 Ω and τ(Vs) = 28.0 ns this is 3.06 mV, and the full integration gives 3.03 mV.

At larger R, with film and step held fixed, the results are as follows.

1 kΩ: drop 0.317 V, apparent capacitance −47 µF/cm²
5 kΩ: drop 0.257 V, apparent capacitance −59 µF/cm²
20 kΩ: drop 0.213 V, apparent capacitance −71 µF/cm²
100 kΩ: drop 0.173 V, apparent capacitance −88 µF/cm²

Equation (2) explains the decline of the drop. From 1 to 100 kΩ the prefactor Vk Vm/Va falls from 0.294 V to 0.105 V, because a smaller current needs a lower voltage. The logarithm grows, but only from 1.08 to 1.65. The apparent capacitance is thus a joint property of film and circuit. This dependence does not by itself rule out a Landau film, whose apparent capacitance between the extrema also depends on R, as shown below. It does rule out reading the ratio as a material constant.

The energy account contains nothing unusual. Multiply Vs = R I + V by I and use I = C0 V' + Qs p'. Integration over the pulse gives

Vs Q = ∫R I² dt + C0 V²/2 + Qs ∫V dp,

where Q and V outside the integrals are final values. In the example the source supplies 3.60 nJ. The resistor takes 1.95 nJ, C0 stores 0.30 nJ and switching takes 1.35 nJ. The two polarised states have equal energy at zero field in this model, so the last term is heat. It is positive because V is positive during switching: if V returned to zero, the Merz rate would vanish and equation (1) would drive V up again. During the drop C0 gives back part of its stored energy, as any discharging capacitor does.

**What stabilisation would mean**

Now grant the Landau picture. Let x = P/Pr for a uniform film, with background permittivity neglected so that P is the charge per area. Its static voltage is

V_L = k(x³ − x), k = (3√3/2) Vc.

The maximum lies at x = −1/√3, where x³ − x = 2/(3√3), so that V_L = Vc there, the coercive voltage. At x = 0 the slope dV_L/dP is −k/Pr, which gives

Cf = −Pr/k.

With a coercive field of 1 MV/cm, Vc = 1 V, k = 2.598 V and Cf = −7.70 µF/cm².

Put a dielectric of capacitance Cd per area in series, and apply a voltage U to the stack. The energy per area is

G = ∫V_L dP + P²/(2Cd) − U P,

and its second derivative is

d²G/dP² = k(3x² − 1)/Pr + 1/Cd ≥ 1/Cf + 1/Cd.

If 1/Cf + 1/Cd > 0, that is Cd < |Cf|, the energy curves upward everywhere and has a single minimum. This is stabilisation. For 1 nm of SiO2, Cd = 3.45 µF/cm² and the condition holds. Setting dG/dP = 0 and differentiating with respect to U gives the stack capacitance near P = 0:

C = 1/(1/Cd + 1/Cf) = 6.26 µF/cm².

It exceeds Cd, and it belongs to a state at rest. With 10 mV on the stack, the film carries −8.1 mV while its charge is positive. These figures depend on the neglected background permittivity. A background capacitance c_b per area, in parallel with the Landau film, tightens the condition to Cd + c_b < |Cf|. For c_b = 2.66 µF/cm² it still holds, 6.11 < 7.70, but the stack capacitance becomes 11.0 µF/cm² and the film voltage −22 mV.

A resistor cannot replace the dielectric, because it stores no energy and adds no term to G. Let Ri be the viscous resistance of the bare Landau film and q = A P its charge. Then

(R + Ri) q' = Vs − V_L.

Set Vs = 0 and expand near x = 0, where V_L ≈ −k x and q = Pr A x. A small deviation grows at the rate

k/[(R + Ri) Pr A],

which is positive for every R. With Ri = 5 kΩ, a chosen value, the rate is 0.52 per µs at R = 5 kΩ and 0.05 per µs at 100 kΩ. The resistor slows the escape but does not prevent it.

This unstable film also shows a voltage drop. Its terminal voltage is

V = Vs − R(Vs − V_L)/(R + Ri) = (Ri Vs + R V_L)/(R + Ri).

For Vs > Vc the film crosses the middle branch, and V_L goes from Vc to −Vc. The drop is 2Vc R/(R + Ri), or 1.0 V for the values above. The charge taken up between these points is 2Pr A/√3, independent of R, so the apparent capacitance does depend on R.

The transient drop thus occurs in a film without a negative branch, and in a film that has one but cannot rest on it. It does not show by itself which film is present, and in neither of these circuits is negative capacitance stabilised.

**Measurements that say more**

One useful measurement is to open the circuit during the drop. With I = 0, equation (1) becomes C0 V' = −Qs p'. The domains go on growing at fixed charge, and V goes on falling. Opened at 1.407 V, the example reaches 0.878 V after 1 µs, well below the minimum of the uninterrupted trace. In the uniform Landau film, fixed charge means fixed P: the viscous part of the voltage disappears at once and V stays at V_L. A real film also has a background capacitance Cb, neglected here. At fixed charge Cb V' = −q' = −(V − V_L)/Ri, so if Cb is clearly smaller than A|Cf|, the viscous part fades over a time of order Ri Cb instead of at once. For 5 kΩ and 66 pF it is about half a microsecond near P = 0. The voltage can fall by more than a volt meanwhile, so the depth of the fall does not tell the two films apart. If Ri is known well enough to fix this time, a fall that lasts well beyond it speaks against a uniform Landau film and is what domain growth would give, once leakage and loading by the voltmeter have been excluded. A steady voltage is weaker evidence, since slow domains would also change little in a short time.

For stabilisation the evidence must come from a stack at rest. If two layers act as capacitors in series, 1/C = 1/Cd + 1/Cf, and C > Cd requires Cf < 0. The comparison needs a steady, reversible response without hysteresis, and a value of Cd known for the dielectric as it is inside the stack. The single energy minimum found above assumes uniform polarisation. A real film may lower its energy by forming domains, which the calculation does not cover.

**Beside a real film**

The permittivity, polarisation and coercive field are rough typical values for ferroelectric hafnium-zirconium oxide. The two Merz parameters are chosen to give switching times of 28 ns at 3 V and 22 µs at 1 V, and vary between films. Free growth of circles is an assumption too: if the grains of a polycrystalline film switched independently, each at a first-order rate, there would be no drop, as shown above. Among the corrections tried in this section at 5 kΩ, the spread of activation fields matters most. If the activation fields have a Gaussian spread of 5%, 10% or 20% of their mean, the drop becomes 0.23, 0.16 or 0.001 V. With the broadest of these spreads the mechanism has almost no drop to offer at 5 kΩ. A smaller resistor keeps the voltage higher during switching, where the same spread of activation fields means a narrower spread of switching times, and a drop returns: about 0.13 V at 100 Ω. Two other corrections are smaller at 5 kΩ. Warming to 358 K, with the activation field taken to fall as 1/T from 300 K, gives 0.239 V, and 10 pF of stray capacitance gives 0.245 V. For an assumed barrier of 2 eV and an assumed tunnelling mass of 0.2 electron masses, tunnelling at 3 V is about 10⁻⁵ A/cm², against 12.7 A/cm² in the circuit during the drop. The estimate depends steeply on both inputs: 1.5 eV would give about 0.3 A/cm², a mass of 0.1 would give up to about 0.1 A/cm² at 2 eV, and the two changes together would give tens to hundreds of A/cm² at 3 V, more than the circuit current. Leakage through defects is not included and has to be measured. The switching heat would warm the film by 20 K if none escaped, but heat crosses 10 nm in roughly 0.3 ns and then spreads into the electrodes and the substrate during the microsecond or more that switching takes, so the actual rise should be far smaller. The final field of 3 MV/cm is not far below a rough breakdown field of 4 MV/cm, which argues for short pulses. The remaining values are in the numerical output below.

Calculated quantities

```
film 10 nm, side 50 um, permittivity 30
Pr 20 uC/cm2, Ec 1.0 MV/cm, activation field 10 MV/cm
Vs 3.0 V, R 5 kOhm, tau0 1.0 ns, Va 10.0 V
C0 66.41 pF = 2.656 uF/cm2
switchable charge Qs 1.000 nC, Qs/C0 15.06 V
R C0 0.332 us, tau at Vs 28.0 ns
peak: t 0.272 us, V 1.536 V, u 0.100, p 0.010, Q 0.112 nC, I 0.293 mA
minimum: t 1.395 us, V 1.279 V, u 0.719, p 0.404, Q 0.488 nC, I 0.344 mA
voltage drop 0.257 V; lower bound on minimum 1.2787 V
energy: source 3.598 nJ, resistor 1.950 nJ
energy: switching loss 1.348 nJ, stored 0.299 nJ
nuclei map: largest coverage error 0.0027
nuclei map: drop 0.260 V, rms trace difference 1.2 mV
first-order kinetics: drop 0.000 mV
first-order with 10% spread: drop 0.000 mV
1% of switchable charge: drop 0.000 mV
R = 0.1 Ohm: drop 3.029 mV, limit formula 3.060 mV
R 1 kOhm: peak 1.881 V, min 1.564 V, drop 0.317 V, apparent C -47.2 uF/cm2
R 5 kOhm: peak 1.536 V, min 1.279 V, drop 0.257 V, apparent C -58.5 uF/cm2
R 20 kOhm: peak 1.311 V, min 1.098 V, drop 0.213 V, apparent C -71.1 uF/cm2
R 100 kOhm: peak 1.113 V, min 0.940 V, drop 0.173 V, apparent C -88.3 uF/cm2
circuit opened at t 0.393 us, V 1.407 V
voltage 1 us after opening 0.878 V
Landau film Cf -7.70 uF/cm2; 1 nm SiO2 Cd 3.45 uF/cm2
Landau stack capacitance 6.26 uF/cm2
stack at 10 mV: film voltage -8.13 mV, P 0.0626 uC/cm2
energy minima at zero bias: stack 1, bare 2
bare Landau film, internal 5 kOhm: drop 1.000 V
escape rate from P=0: 0.520 /us at 5 kOhm, 0.0495 /us at 100 kOhm
activation-field spread 5%: drop 0.2298 V
activation-field spread 10%: drop 0.1626 V
activation-field spread 20%: drop 0.0011 V
at 358 K (activation field as 1/T from 300 K): drop 0.239 V
with 10 pF stray capacitance: drop 0.245 V
tunnelling at Vs (barrier 2.0 eV, mass 0.2): 1.1e-05 A/cm2
circuit current density during the drop 12.7 A/cm2
heating without heat flow 20.0 K; heat escape time 0.27 ns
field: peak 1.54, final 3.00, rough breakdown 4 MV/cm
```
